# Why a limited set of square-well absorption peaks does not tightly fix the band-offset ratio: a numerical check

```python
"""Result under test: a limited set of equal-index interband lines of
GaAs/AlGaAs square wells does not tightly fix the conduction share Q of the
gap step D when the hole masses are fitted too. The set holds heavy-hole lines
and, of the light-hole lines, only those with n = 1. For this set Q = 0.60 and
Q = 0.85 give nearly equal energies. The result does not extend to all strong
lines: at Q = 0.60 there are also light-hole lines with n = 2, and with the
electron mass fixed no hole mass reproduces the 8 nm one at Q = 0.85.

Symbols: L well width (nm); V well depth (meV); m_w, m_b well and barrier mass
(free-electron masses); n level index; P probability in the barriers;
T kinetic energy. Line energies are in meV above the GaAs gap.
A line is (L, hole band, electron index, hole index).
The reference lines are synthetic, computed with Q = 0.60.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, least_squares

MEV = 1e-3 * const.e
C = const.hbar**2 / (2 * const.m_e) / MEV * 1e18      # meV nm^2
D = 370.0
GAP = 1520.0
M_E, M_HH, M_LH = 0.067, 0.34, 0.09
RATIO_E = 0.092 / 0.067
RATIO_H = 1.15
Q_REF, Q_ALT = 0.60, 0.85
LINES = [(8, "hh", 1, 1), (8, "hh", 2, 2), (8, "lh", 1, 1),
         (12, "hh", 1, 1), (12, "hh", 2, 2), (12, "hh", 3, 3),
         (12, "lh", 1, 1),
         (18, "hh", 1, 1), (18, "hh", 2, 2), (18, "hh", 3, 3),
         (18, "hh", 4, 4), (18, "lh", 1, 1)]
CROSS = [(12, "hh", 1, 3), (12, "hh", 3, 1),
         (18, "hh", 1, 3), (18, "hh", 3, 1)]


def level(L, V, m_w, ratio, n, gap=np.inf):
    """Bound level from interface matching; finite gap: m_w grows with E."""
    m_b = ratio * m_w

    def mismatch(E):
        m = m_w * (1 + E / gap)
        phase = np.arctan2(np.sqrt(m_b * E), np.sqrt(m * (V - E)))
        return np.sqrt(m * E / C) * L + 2 * phase - n * np.pi

    return brentq(mismatch, 0.0, V, xtol=1e-10)


def line_energies(lines, Q, m_e, m_hh, m_lh, gap=np.inf):
    out = []
    for L, band, n_e, n_h in lines:
        m_h = m_hh if band == "hh" else m_lh
        out.append(level(L, Q * D, m_e, RATIO_E, n_e, gap)
                   + level(L, (1 - Q) * D, m_h, RATIO_H, n_h))
    return np.array(out)


def diagonalize(L, V, m_w, ratio, count, h=0.02, pad=15.0):
    """Levels, normalized vectors and barrier probabilities on a grid."""
    half = int(round((L / 2 + pad) / h))
    z = h * np.arange(-half, half + 1)
    outside = np.where(np.abs(z) > L / 2 + h / 4, 1.0, 0.0)
    outside[np.abs(np.abs(z) - L / 2) < h / 4] = 0.5
    edges = h * (np.arange(-half - 1, half + 1) + 0.5)
    inv_m = np.where(np.abs(edges) < L / 2, 1 / m_w, 1 / (ratio * m_w))
    diag = C / h**2 * (inv_m[:-1] + inv_m[1:]) + V * outside
    off = -C / h**2 * inv_m[1:-1]
    E, vec = eigh_tridiagonal(diag, off, select="i",
                              select_range=(0, count - 1))
    return E, vec, (vec**2 * outside[:, None]).sum(axis=0)


def rms(x):
    return float(np.sqrt(np.mean(np.asarray(x)**2)))


def fit_holes(lines, target, Q, gap=np.inf):
    """Fit heavy- and light-hole masses with the electron mass fixed."""
    res = least_squares(
        lambda p: line_energies(lines, Q, M_E, p[0], p[1], gap) - target,
        [0.45, 0.07], bounds=([0.2, 0.02], [2.0, 0.3]),
        x_scale=[0.3, 0.08], xtol=1e-11, ftol=1e-12, gtol=1e-12)
    return res.x, res.fun


target = line_energies(LINES, Q_REF, M_E, M_HH, M_LH)
unadjusted = line_energies(LINES, Q_ALT, M_E, M_HH, M_LH) - target
scan = {Q: fit_holes(LINES, target, Q) for Q in (0.5, 0.6, 0.7, 0.8, 0.85)}
(alt_hh, alt_lh), misfit = scan[Q_ALT]
max_misfit = np.max(np.abs(misfit))

# The fit started elsewhere must recover the masses that made the data.
assert np.allclose(scan[Q_REF][0], [M_HH, M_LH], atol=1e-4)
assert rms(misfit) < 2.5 and max_misfit < 4.5
assert rms(unadjusted) > 2 * rms(misfit)

# Independent check of all lines by diagonalization, for both partitions.
grid = {}
for tag, Q, hh, lh in (("ref", Q_REF, M_HH, M_LH),
                       ("alt", Q_ALT, alt_hh, alt_lh)):
    for L, count in ((8, 2), (12, 3), (18, 4)):
        grid[tag, L, "e"] = diagonalize(L, Q * D, M_E, RATIO_E, count)
        grid[tag, L, "hh"] = diagonalize(L, (1 - Q) * D, hh, RATIO_H, count)
        grid[tag, L, "lh"] = diagonalize(L, (1 - Q) * D, lh, RATIO_H, 1)
grid_lines = {tag: np.array([grid[tag, L, "e"][0][a - 1]
                             + grid[tag, L, b][0][c - 1]
                             for L, b, a, c in LINES])
              for tag in ("ref", "alt")}
grid_error = max(np.max(np.abs(grid_lines["ref"] - target)),
                 np.max(np.abs(grid_lines["alt"] - target - misfit)))
assert grid_error < 0.1
assert rms(grid_lines["alt"] - grid_lines["ref"]) < 2.5

# Responses to Q and hole mass: grid probabilities against root derivatives.
responses = []
for line in [x for x in LINES if x[1] == "hh"]:
    L, band, n, _ = line
    P_e = grid["ref", L, "e"][2][n - 1]
    E_h, _, P_hs = grid["ref", L, "hh"]
    P_h = P_hs[n - 1]
    T_h = E_h[n - 1] - (1 - Q_REF) * D * P_h
    dQ, dlog = 1e-3, 1e-3
    slope_Q = (line_energies([line], Q_REF + dQ, M_E, M_HH, M_LH)[0]
               - line_energies([line], Q_REF - dQ, M_E, M_HH, M_LH)[0]) / (2*dQ)
    slope_m = (line_energies([line], Q_REF, M_E, M_HH*np.exp(dlog), M_LH)[0]
               - line_energies([line], Q_REF, M_E, M_HH*np.exp(-dlog), M_LH)[0]
               ) / (2 * dlog)
    assert abs(slope_Q - D * (P_e - P_h)) < 0.1 + 5e-3 * abs(slope_Q)
    assert abs(slope_m + T_h) < 0.05 + 5e-3 * T_h
    ratio = D * (P_e - P_h) / T_h
    assert ratio > 0
    responses.append((L, n, P_e, P_h, T_h, ratio))

# Lines between unequal indices: strength, separation and repeated fits.
overlap = {}
for tag in ("ref", "alt"):
    e_vec, h_vec = grid[tag, 12, "e"][1], grid[tag, 12, "hh"][1]
    overlap[tag] = (e_vec[:, 0] @ h_vec)**2
    assert overlap[tag][1] < 1e-10
assert 1e-4 < overlap["ref"][2] < 0.1 and overlap["ref"][0] > 0.9
split_ref = (level(12, (1-Q_REF)*D, M_HH, RATIO_H, 3)
             - level(12, (1-Q_REF)*D, M_HH, RATIO_H, 1))
split_alt = (level(12, (1-Q_ALT)*D, alt_hh, RATIO_H, 3)
             - level(12, (1-Q_ALT)*D, alt_hh, RATIO_H, 1))
assert abs(split_ref - split_alt) > 10
all_lines = LINES + CROSS
all_target = line_energies(all_lines, Q_REF, M_E, M_HH, M_LH)
cross_masses, cross_misfit = fit_holes(all_lines, all_target, Q_ALT)
assert rms(cross_misfit) > 2 * rms(misfit)
free = least_squares(
    lambda p: line_energies(all_lines, Q_ALT, *p) - all_target,
    [0.072, 0.34, 0.08], bounds=([0.05, 0.2, 0.02], [0.12, 2.0, 0.3]),
    x_scale=[0.07, 0.3, 0.08])

# Sizes of neglected effects. The exciton estimate uses the growth-axis
# heavy-hole mass. Binding in a well depends on the in-plane mass, about 0.11,
# which gives roughly 13.6 meV in the 2D limit. In the 3D limit the
# direction-averaged mass, about 0.14, applies and gives roughly 3.7 meV.
np_target = line_energies(LINES, Q_REF, M_E, M_HH, M_LH, GAP)
np_masses, np_misfit = fit_holes(LINES, np_target, Q_ALT, GAP)
np_shift = np_target - target
rydberg = const.value("Rydberg constant times hc in eV") * 1e3
eps = 12.9
Ry = [rydberg * M_E * m / (M_E + m) / eps**2 for m in (M_HH, alt_hh)]
monolayer = 0.283
width_shift = (line_energies([(8-monolayer, "hh", 2, 2)],
                             Q_REF, M_E, M_HH, M_LH)[0] - target[1])
assert width_shift > max_misfit
gamma2 = (1 / M_LH - 1 / M_HH) / 4
so_gap = 340.0
lh_level = level(8, (1 - Q_REF) * D, M_LH, RATIO_H, 1)
so_shift = (2 * np.sqrt(2) * gamma2 * M_LH * lh_level)**2 / so_gap

print(f"hbar^2/(2 m0) = {C:.3f} meV nm^2; gap step D = {D:.0f} meV")
print(f"well masses e, hh, lh = {M_E}, {M_HH}, {M_LH} m0")
print(f"barrier/well mass ratio: e {RATIO_E:.3f}, holes {RATIO_H:.2f}")
for Q in (Q_REF, Q_ALT):
    print(f"Q={Q:.2f}: depths e {Q*D:.1f}, hole {(1-Q)*D:.1f} meV")
print("Refit at each Q: m_hh, m_lh (m0), rms and max misfit (meV)")
for Q, (p, r) in scan.items():
    print(f"  {Q:.2f}  {p[0]:.3f}  {p[1]:.4f}  {rms(r):.2f}"
          f"  {np.max(np.abs(r)):.2f}")
print(f"Q=0.85, masses unchanged: rms {rms(unadjusted):.2f},"
      f" max {np.max(np.abs(unadjusted)):.2f} meV")
print("L(nm) band n: line Q=0.60, refitted Q=0.85, difference (meV)")
for (L, b, n, _), t, r in zip(LINES, target, misfit):
    print(f"  {L:2d} {b} {n}: {t:7.2f} {t+r:7.2f} {r:+6.2f}")
print(f"largest root-versus-grid difference = {grid_error:.4f} meV")
print("hh at Q=0.60: L(nm) n P_e P_h T_h(meV) dln(m_h)/dQ")
for L, n, pe, ph, th, s in responses:
    print(f"  {L:2d} {n} {pe:.4f} {ph:.4f} {th:6.2f} {s:.2f}")
print(f"12 nm, h3-h1: Q=0.60 {split_ref:.2f}, Q=0.85 {split_alt:.2f} meV")
for tag, Q in (("ref", Q_REF), ("alt", Q_ALT)):
    print(f"12 nm, Q={Q:.2f}, squared overlap: e1-h1"
          f" {overlap[tag][0]:.4f}, e1-h3 {overlap[tag][2]:.5f}")
print(f"with 4 cross lines, Q=0.85, m_e fixed: rms {rms(cross_misfit):.2f}"
      f" meV, m_hh {cross_masses[0]:.3f} m0")
print(f"same, m_e free: rms {rms(free.fun):.2f} meV; m_e, m_hh, m_lh ="
      f" {free.x[0]:.4f}, {free.x[1]:.3f}, {free.x[2]:.4f} m0")
print(f"nonparabolic shift (gap {GAP:.0f} meV): {np_shift.min():.2f}"
      f" to {np_shift.max():.2f} meV")
print(f"refit with nonparabolicity: rms {rms(np_misfit):.2f} meV,"
      f" m_hh {np_masses[0]:.3f}, m_lh {np_masses[1]:.4f} m0")
print(f"exciton overestimate (growth-axis m_hh), 3D to 2D limit (eps {eps}): {Ry[0]:.2f} to"
      f" {4*Ry[0]:.2f} meV; with refitted m_hh {Ry[1]:.2f} to {4*Ry[1]:.2f}")
print(f"8 nm hh n=2, width less {monolayer} nm: {width_shift:+.2f} meV")
print(f"8 nm lh n=1, split-off coupling to second order (gap {so_gap:.0f} meV):"
      f" about {so_shift:.2f} meV")
print(f"kT at 10 K = {const.k*10/MEV:.2f}, at 300 K ="
      f" {const.k*300/MEV:.2f} meV")
print("PASS")
```

Printed output:

```
hbar^2/(2 m0) = 38.100 meV nm^2; gap step D = 370 meV
well masses e, hh, lh = 0.067, 0.34, 0.09 m0
barrier/well mass ratio: e 1.373, holes 1.15
Q=0.60: depths e 222.0, hole 148.0 meV
Q=0.85: depths e 314.5, hole 55.5 meV
Refit at each Q: m_hh, m_lh (m0), rms and max misfit (meV)
  0.50  0.273  0.0893  1.12  2.36
  0.60  0.340  0.0900  0.00  0.00
  0.70  0.410  0.0863  0.73  1.40
  0.80  0.478  0.0746  1.27  2.29
  0.85  0.503  0.0632  1.49  2.53
Q=0.85, masses unchanged: rms 5.88, max 12.68 meV
L(nm) band n: line Q=0.60, refitted Q=0.85, difference (meV)
   8 hh 1:   51.71   51.67  -0.04
   8 hh 2:  199.17  201.46  +2.29
   8 lh 1:   70.77   69.53  -1.24
  12 hh 1:   28.31   27.96  -0.36
  12 hh 2:  112.09  111.02  -1.07
  12 hh 3:  241.77  244.11  +2.34
  12 lh 1:   39.56   40.30  +0.74
  18 hh 1:   14.65   14.32  -0.34
  18 hh 2:   58.44   57.14  -1.30
  18 hh 3:  130.45  127.92  -2.53
  18 hh 4:  226.55  224.76  -1.79
  18 lh 1:   20.76   21.89  +1.13
largest root-versus-grid difference = 0.0204 meV
hh at Q=0.60: L(nm) n P_e P_h T_h(meV) dln(m_h)/dQ
   8 1 0.0595 0.0148   9.13 1.81
   8 2 0.2803 0.0637  35.30 2.27
  12 1 0.0245 0.0053   4.96 1.43
  12 2 0.1045 0.0219  19.64 1.56
  12 3 0.3313 0.0533  43.19 2.38
  18 1 0.0093 0.0018   2.54 1.09
  18 2 0.0380 0.0073  10.11 1.13
  18 3 0.0931 0.0170  22.61 1.25
  18 4 0.2239 0.0319  39.77 1.79
12 nm, h3-h1: Q=0.60 45.33, Q=0.85 27.41 meV
12 nm, Q=0.60, squared overlap: e1-h1 0.9856, e1-h3 0.00772
12 nm, Q=0.85, squared overlap: e1-h1 0.9988, e1-h3 0.00094
with 4 cross lines, Q=0.85, m_e fixed: rms 7.02 meV, m_hh 0.422 m0
same, m_e free: rms 1.97 meV; m_e, m_hh, m_lh = 0.0765, 0.249, 0.0479 m0
nonparabolic shift (gap 1520 meV): -12.74 to -0.06 meV
refit with nonparabolicity: rms 1.12 meV, m_hh 0.441, m_lh 0.0626 m0
exciton overestimate (growth-axis m_hh), 3D to 2D limit (eps 12.9): 4.58 to 18.30 meV; with refitted m_hh 4.83 to 19.34
8 nm hh n=2, width less 0.283 nm: +9.28 meV
8 nm lh n=1, split-off coupling to second order (gap 340 meV): about 0.73 meV
kT at 10 K = 0.86, at 300 K = 25.85 meV
PASS
```
